**Numerical test of the polaron shift for an ellipsoidal band**

The program tests ΔE = −(1/ε\*) √(ω/2) ⟨√m(n)⟩, where ω is the LO phonon energy, 1/ε\* = 1/ε∞ − 1/ε0, 1/m(n) = Σ nᵢ²/mᵢ, and the average runs uniformly over directions n. It asserts that a three-dimensional Cartesian sum over phonon wavevectors, for three unequal masses, reproduces the shift and the phonon number |ΔE|/(2ω) to one part in a million. Quadrature checks the Fourier integral that fixes the coupling strength, the closed forms of the average, and the vanishing shift and finite width from phonon absorption at the band minimum. Forty random sets of masses satisfy the bounds by the harmonic and geometric means. Exact diagonalization of a six-mode model confirms the second-order energy and the next order at weak coupling, and the upper bound at one stronger coupling. For rough GaAs inputs the output gives shifts of −0.0038 eV at L and −0.0026 eV at Γ, so the valley separation changes by −0.0012 eV. The output also sizes neglected effects, of which temperature (33 % at 300 K for the parabolic band without a zone cutoff) and nonparabolicity (about 13 %) change the L shift most.

## Numerical check

```python
# Result under test: for a band E(k) = sum_i k_i^2/(2 m_i) with isotropic
# Frohlich coupling |V_q|^2 = 2 pi omega inv_eps/(volume q^2), the second-order
# shift of the band minimum at zero temperature is
#     shift = -inv_eps * sqrt(omega/2) * < sqrt(m(n)) >,
#     1/m(n) = sum_i n_i^2/m_i,  < > = uniform average over directions n.
# omega: LO phonon energy; inv_eps = 1/eps_inf - 1/eps_0; atomic units inside.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR_M = sc.physical_constants["Bohr radius"][0]
BOHR = BOHR_M * 1e10  # angstrom


def gauss(n, a, b):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (b + a), 0.5 * (b - a) * w


def mean_root_mass(masses):
    """Single-integral form of the angular average of sqrt(m(n))."""
    a = 1.0 / np.asarray(masses, float)
    return quad(lambda t: 1 / np.sqrt(np.prod(1 + t * t * a)), 0, np.inf,
                epsabs=1e-12, epsrel=1e-10, limit=300)[0]


def uniaxial_root_mass(mt, ml):
    if ml > mt:
        s = np.sqrt(1 - mt / ml)
        return np.sqrt(mt) * np.arcsin(s) / s
    s = np.sqrt(mt / ml - 1)
    return np.sqrt(mt) * np.arcsinh(s) / s


def polaron_shift(root_mass, omega, inv_eps):
    return -inv_eps * np.sqrt(omega / 2) * root_mass


# --- coupling strength: phonon exchange between static charges gives 1/r ---
r = 1.7
low = quad(lambda q: np.sin(q * r) / q, 0, 1)[0]
high = quad(lambda q: 1 / q, 1, np.inf, weight="sin", wvar=r)[0]
assert abs(2 / np.pi * (low + high) / r - 1 / r) < 1e-6

# --- shift and phonon number from a Cartesian sum over phonon wavevectors ---
test_masses = np.array([0.3, 0.8, 2.5])
om, ie = 0.7, 0.3
step = 0.4
# Logarithmic grid, one octant. The lower end is very small because the slabs
# left out near the coordinate planes count with a large logarithm.
q = np.exp(np.arange(-24, 18.01, step))
qx, qy, qz = q[:, None, None], q[None, :, None], q[None, None, :]
weight = 8 * step**3 * qx * qy * qz / (2 * np.pi)**3
coupling = 2 * np.pi * om * ie / (qx**2 + qy**2 + qz**2)
denom = om + (qx**2 / test_masses[0] + qy**2 / test_masses[1]
              + qz**2 / test_masses[2]) / 2
sum_shift = -np.sum(weight * coupling / denom)
sum_phonons = np.sum(weight * coupling / denom**2)
formula_shift = polaron_shift(mean_root_mass(test_masses), om, ie)
assert abs(sum_shift / formula_shift - 1) < 1e-6
assert abs(sum_phonons / (-formula_shift / (2 * om)) - 1) < 1e-6

# --- closed forms of the average against direct angular quadrature ---
u, wu = gauss(120, 0, 1)
phi = (np.arange(240) + 0.5) * 2 * np.pi / 240
sin2 = (1 - u**2)[:, None]
inv_m = (sin2 * np.cos(phi)**2 / test_masses[0]
         + sin2 * np.sin(phi)**2 / test_masses[1]
         + (u**2)[:, None] / test_masses[2])
direct = np.sum(wu * np.mean(inv_m**-0.5, axis=1))
assert abs(direct / mean_root_mass(test_masses) - 1) < 1e-8
for mt, ml in [(0.2, 1.5), (1.5, 0.2)]:
    direct = np.sum(wu / np.sqrt((1 - u**2) / mt + u**2 / ml))
    assert abs(direct / uniaxial_root_mass(mt, ml) - 1) < 1e-8

# --- harmonic mean <= polaron mass average <= geometric mean ---
rng = np.random.default_rng(4)
for masses in np.exp(rng.uniform(-3, 2, (40, 3))):
    mp = mean_root_mass(masses)**2
    assert 3 / np.sum(1 / masses) <= mp * (1 + 1e-8)
    assert mp <= np.prod(masses)**(1 / 3) * (1 + 1e-8)

# --- exact diagonalization of a six-mode model at zero total momentum ---
half = np.array([[0.9, 0.3, 0.2], [-0.2, 0.8, 0.5], [0.4, -0.3, 0.7]])
modes = np.vstack([half, -half])
inv_mass = np.diag([2.0, 1.0, 0.5])
states = [s for s in itertools.product(range(7), repeat=6) if sum(s) <= 6]
index = {s: i for i, s in enumerate(states)}
occ = np.array(states)
total_q = occ @ modes
free = occ.sum(1) + 0.5 * np.einsum("ni,ij,nj->n", total_q, inv_mass, total_q)
hop = np.zeros((len(states), len(states)))
for s, i in index.items():
    for k in range(6):
        up = s[:k] + (s[k] + 1,) + s[k + 1:]
        if up in index:
            hop[i, index[up]] = hop[index[up], i] = np.sqrt(s[k] + 1)
kin = 0.5 * np.einsum("ni,ij,nj->n", modes, inv_mass, modes)
cross = modes @ inv_mass @ modes.T
pair_energy = 2 + kin[:, None] + kin[None, :] + cross


def model_energies(g):
    exact = np.linalg.eigvalsh(np.diag(free) + g * hop)[0]
    second = -np.sum(g**2 / (1 + kin))
    f2 = g**2 / (1 + kin)**2
    fourth = -0.5 * np.sum(cross**2 * np.outer(f2, f2) / pair_energy)
    return exact, second, fourth


exact, second, fourth = model_energies(0.02)
assert abs(exact / second - 1) < 1e-2
assert abs((exact - second) / fourth - 1) < 2e-2
exact, second, fourth = model_energies(0.5)
assert exact < second  # second order is an upper bound at strong coupling

# --- absorption term at the band minimum: no shift, only a width ---
eta = 1e-3


def absorption(part):
    def f(x):
        return part(1 / (x * x - 1 - 1j * eta))
    return (quad(f, 0, 3, points=[1.0], limit=500)[0]
            + quad(f, 3, np.inf)[0])


assert abs(absorption(np.real)) < 2e-3  # remainder is of order eta
assert abs(absorption(np.imag) - np.pi / 2) < 2e-3

# --- next order for a uniaxial band ---
t, wt = gauss(80, 0, np.pi / 2)
x = np.tan(t)
wx = wt * np.sin(t)**2  # = x^2/(1+x^2)^2 dx
c_grid = np.linspace(-1, 1, 81)
radial = CubicSpline(c_grid, [
    np.sum(np.outer(wx, wx) / (2 + x[:, None]**2 + x[None, :]**2
                               + 2 * c * np.outer(x, x))) for c in c_grid])


def next_order(mt, ml, omega, inv_eps):
    v, wv = gauss(80, -1, 1)
    m = 1 / ((1 - v**2) / mt + v**2 / ml)
    alpha = inv_eps * np.sqrt(m / (2 * omega))
    ang = (np.arange(48) + 0.5) * 2 * np.pi / 48
    s = np.sqrt(1 - v**2)
    c = (np.outer(s, s)[:, :, None] * np.cos(ang) / mt
         + np.outer(v, v)[:, :, None] / ml)
    c = np.clip(c * np.sqrt(np.outer(m, m))[:, :, None], -1, 1)
    inner = np.mean(c**2 * radial(c), axis=2)
    wa = 0.5 * wv * alpha
    return -8 / np.pi**2 * omega * (wa @ inner @ wa)


cv, cw = gauss(60, -1, 1)
iso_coef = 8 / np.pi**2 * 0.5 * np.sum(cw * cv**2 * radial(cv))
# with equal masses: alpha = 1 for m = 1, omega = 1/2, inv_eps = 1
assert abs(next_order(1.0, 1.0, 0.5, 1.0) / (-0.5 * iso_coef) - 1) < 1e-3


def modified_shift(mt, ml, omega, inv_eps, q_cut=np.inf, kappa=0.0, nonpar=0.0):
    """Shift with zone cutoff, static screening and nonparabolicity."""
    total = 0.0
    for v, wv in zip(*gauss(60, 0, 1)):
        m = 1 / ((1 - v**2) / mt + v**2 / ml)
        q0 = np.sqrt(2 * m * omega)
        tt, ww = gauss(300, 0, np.arctan(q_cut / q0))
        qq = q0 * np.tan(tt)
        energy = qq**2 / (2 * m)
        if nonpar > 0:
            energy = (np.sqrt(1 + 4 * nonpar * energy) - 1) / (2 * nonpar)
        screen = (qq**2 / (qq**2 + kappa**2))**2
        total += wv * np.sum(ww * q0 / np.cos(tt)**2 * screen / (omega + energy))
    return -omega * inv_eps / np.pi * total


# --- worked example: GaAs valleys, rough typical inputs ---
m_gamma, m_t, m_l = 0.067, 0.075, 1.9
omega_ev, eps_inf, eps_0 = 0.036, 10.9, 12.9
gap_gl, temp, lattice = 0.30, 300.0, 5.65
density_cm3, field_mv, nonpar_ev = 1e16, 0.005, 0.5
deform, iv_ev, rho = 10.0, 0.028, 5.3
omega = omega_ev / HARTREE
inv_eps = 1 / eps_inf - 1 / eps_0
root_l = uniaxial_root_mass(m_t, m_l)
mass_c = 3 / (2 / m_t + 1 / m_l)
mass_d = (m_t**2 * m_l)**(1 / 3)
shift_l = polaron_shift(root_l, omega, inv_eps)
shift_g = polaron_shift(np.sqrt(m_gamma), omega, inv_eps)
wrong_root = np.sum(wu * np.sqrt((1 - u**2) * m_t + u**2 * m_l))
base = modified_shift(m_t, m_l, omega, inv_eps)
assert abs(base / shift_l - 1) < 1e-6

kt_ev = sc.k * temp / sc.e
bose = 1 / np.expm1(omega_ev / kt_ev)
q_zone = (24 * np.pi**2)**(1 / 3) / (lattice / BOHR)
cut = modified_shift(m_t, m_l, omega, inv_eps, q_cut=q_zone)
cut_np = modified_shift(m_t, m_l, omega, inv_eps, q_cut=q_zone,
                        nonpar=nonpar_ev * HARTREE)
kappa = np.sqrt(4 * np.pi * density_cm3 * 1e6 * BOHR_M**3
                / (eps_0 * kt_ev / HARTREE))
screened = modified_shift(m_t, m_l, omega, inv_eps, kappa=kappa)
len_t = BOHR / np.sqrt(2 * m_t * omega)
len_l = BOHR / np.sqrt(2 * m_l * omega)
field_drop = field_mv * 0.01 * len_t  # 1 MV/cm = 0.01 V/angstrom
fourth_l = next_order(m_t, m_l, omega, inv_eps)
inv_eps_alt = 1 / (eps_inf + 0.1) - 1 / eps_0

# golden-rule decay from L to the parabolic Gamma valley, SI units
n_iv = 1 / np.expm1(iv_ev / kt_ev)


def gamma_dos(e_ev):
    return ((m_gamma * sc.m_e)**1.5 * np.sqrt(2 * e_ev * sc.e)
            / (2 * np.pi**2 * sc.hbar**3))


prefactor = (np.pi * (deform * 1e10 * sc.e)**2
             / (rho * 1000 * iv_ev * sc.e / sc.hbar))
rate = prefactor * ((n_iv + 1) * gamma_dos(gap_gl - iv_ev)
                    + n_iv * gamma_dos(gap_gl + iv_ev))
decay_ev = sc.hbar * rate / sc.e


def show(label, value, fmt, unit=""):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("GaAs, rough typical inputs")
show("Gamma mass", m_gamma, ".3f", "electron masses")
show("L transverse mass", m_t, ".3f", "electron masses")
show("L longitudinal mass", m_l, ".2f", "electron masses")
show("LO phonon energy", omega_ev, ".3f", "eV")
show("high-frequency dielectric constant", eps_inf, ".1f")
show("static dielectric constant", eps_0, ".1f")
show("bare Gamma-L separation", gap_gl, ".2f", "eV")
print("Results at zero temperature")
show("1/eps_inf - 1/eps_0", inv_eps, ".5f")
show("average sqrt(m), L", root_l, ".4f", "sqrt(electron mass)")
show("polaron mass average, L", root_l**2, ".4f", "electron masses")
show("harmonic mean mass, L", mass_c, ".4f", "electron masses")
show("geometric mean mass, L", mass_d, ".4f", "electron masses")
show("coupling alpha, L", -shift_l / omega, ".4f")
show("coupling alpha, Gamma", -shift_g / omega, ".4f")
show("polaron shift, L", shift_l * HARTREE, ".6f", "eV")
show("polaron shift, Gamma", shift_g * HARTREE, ".6f", "eV")
show("change of Gamma-L separation", (shift_l - shift_g) * HARTREE, ".6f", "eV")
show("L shift with harmonic mass",
     polaron_shift(np.sqrt(mass_c), omega, inv_eps) * HARTREE, ".6f", "eV")
show("L shift with geometric mass",
     polaron_shift(np.sqrt(mass_d), omega, inv_eps) * HARTREE, ".6f", "eV")
show("L shift with wrong projection sum m_i n_i^2",
     polaron_shift(wrong_root, omega, inv_eps) * HARTREE, ".6f", "eV")
show("mean phonon number, L", -shift_l / (2 * omega), ".4f")
show("polaron length across L axis", len_t, ".1f", "angstrom")
show("polaron length along L axis", len_l, ".1f", "angstrom")
print("Neglected effects, L valley")
show("next-order coefficient, equal masses", -iso_coef, ".5f", "alpha^2 omega")
show("next-order shift", fourth_l * HARTREE, ".2e", "eV")
show("lattice constant (rough)", lattice, ".2f", "angstrom")
show("change from zone cutoff", 100 * (cut / shift_l - 1), ".2f", "%")
show("nonparabolicity (rough)", nonpar_ev, ".1f", "1/eV")
show("further change from nonparabolicity", 100 * (cut_np / cut - 1), ".2f", "%")
show("carrier density (rough)", density_cm3, ".0e", "cm^-3")
show("change if screening were static", 100 * (screened / shift_l - 1), ".1f", "%")
show("average operating field (rough)", field_mv, ".3f", "MV/cm")
show("field energy over transverse length", field_drop, ".5f", "eV")
show("temperature of use", temp, ".0f", "K")
show("Bose number", bose, ".3f")
show("L minimum shift at this temperature",
     (bose + 1) * shift_l * HARTREE, ".6f", "eV")
show("half-width from LO absorption", -bose * shift_l * HARTREE, ".6f", "eV")
show("(3/2) kT over LO energy", 1.5 * kt_ev / omega_ev, ".2f")
show("intervalley deformation potential (rough)", deform, ".0f", "eV/angstrom")
show("intervalley phonon energy (rough)", iv_ev, ".3f", "eV")
show("mass density (rough)", rho, ".1f", "g/cm^3")
show("L-to-Gamma decay, hbar times rate", decay_ev, ".5f", "eV")
show("shift change if eps_inf is larger by 0.1",
     100 * (inv_eps_alt / inv_eps - 1), ".1f", "%")
print("no test failed")
```

Running it gives:

```
GaAs, rough typical inputs
Gamma mass: 0.067 electron masses
L transverse mass: 0.075 electron masses
L longitudinal mass: 1.90 electron masses
LO phonon energy: 0.036 eV
high-frequency dielectric constant: 10.9
static dielectric constant: 12.9
bare Gamma-L separation: 0.30 eV
Results at zero temperature
1/eps_inf - 1/eps_0: 0.01422
average sqrt(m), L: 0.3830 sqrt(electron mass)
polaron mass average, L: 0.1467 electron masses
harmonic mean mass, L: 0.1103 electron masses
geometric mean mass, L: 0.2203 electron masses
coupling alpha, L: 0.1059
coupling alpha, Gamma: 0.0716
polaron shift, L: -0.003813 eV
polaron shift, Gamma: -0.002577 eV
change of Gamma-L separation: -0.001236 eV
L shift with harmonic mass: -0.003306 eV
L shift with geometric mass: -0.004672 eV
L shift with wrong projection sum m_i n_i^2: -0.007496 eV
mean phonon number, L: 0.0530
polaron length across L axis: 37.6 angstrom
polaron length along L axis: 7.5 angstrom
Neglected effects, L valley
next-order coefficient, equal masses: -0.01592 alpha^2 omega
next-order shift: -8.17e-06 eV
lattice constant (rough): 5.65 angstrom
change from zone cutoff: -2.59 %
nonparabolicity (rough): 0.5 1/eV
further change from nonparabolicity: 13.49 %
carrier density (rough): 1e+16 cm^-3
change if screening were static: -8.6 %
average operating field (rough): 0.005 MV/cm
field energy over transverse length: 0.00188 eV
temperature of use: 300 K
Bose number: 0.331
L minimum shift at this temperature: -0.005074 eV
half-width from LO absorption: 0.001260 eV
(3/2) kT over LO energy: 1.08
intervalley deformation potential (rough): 10 eV/angstrom
intervalley phonon energy (rough): 0.028 eV
mass density (rough): 5.3 g/cm^3
L-to-Gamma decay, hbar times rate: 0.00094 eV
shift change if eps_inf is larger by 0.1: -5.9 %
no test failed
```
